**Stability and swing of a ferroelectric–oxide–semiconductor gate stack**

The program examines the window $C_{ox}C_s/(C_{ox}+C_s)<|C_{FE}|<C_{ox}$, where $C_{FE}$, $C_{ox}$ and $C_s$ are the ferroelectric, oxide and semiconductor capacitances per area. It asserts that relaxation and measured swing change character as predicted on both sides of each edge, at a surface potential of 0.70 V. The semiconductor charge is compared with a direct integration of Poisson's equation, and the full-sweep thickness limit with a bisection on the raw load line. Slow simulated sweeps give a loop of 0.11 mV at 0.95 of that limit and 172 mV at 1.20 of it, where the static fold is 171 mV wide. For the rough hafnium zirconium oxide parameters used, the local window spans 15.8 to 172 nm of film, but a full sweep into inversion allows at most 18.1 nm. A 17 nm film then has an ideal swing of 59.1 mV/decade, against a thermal value of 59.5. The output also sizes neglected effects: the inversion-charge prefactor raises the swing to 60.3 mV/decade, and a uniform film needs a polarization correlation length of at least 2.2 nm to resist the domain modes considered.

## Numerical check

```python
# Result under test: a ferroelectric (capacitance -C_FE) in series with an oxide
# (C_ox) and a semiconductor (C_s) is stable and has a sub-thermal swing exactly if
#     C_ox*C_s/(C_ox+C_s) < C_FE < C_ox      (local in bias),
# and a sweep has no hysteresis only if the lower bound holds at every charge passed.
# psi: surface potential, Q: gate charge per area, t: ferroelectric thickness,
# E = a*Q + b*Q^3: ferroelectric field, m = dV_G/dpsi: body factor.
# SI units inside; V_G is measured from flat band. Material values are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import ai_zeros

q, kB, hbar, m0, eps0 = const.e, const.k, const.hbar, const.m_e, const.epsilon_0
nm, UF, MVCM = 1e-9, 1e-2, 1e8      # UF: uF/cm2 or uC/cm2 in SI units

T_room, T_hot = 300.0, 358.0
N_A, n_i300, gap_eV = 1e24, 1e16, 1.12
eps_si, eps_ox, eps_bg = 11.7 * eps0, 3.9 * eps0, 20 * eps0
t_ox = 1.0 * nm
C_ox = eps_ox / t_ox
Q_r, E_c = 17 * UF, 1.2 * MVCM
a = -3 * np.sqrt(3) * E_c / (2 * Q_r)
b = -a / Q_r**2
psi0 = 0.70                          # subthreshold bias point
field_limit = 10 * MVCM              # rough oxide breakdown field
Q_max = eps_ox * field_limit


def silicon(T):
    """Thermal voltage, (n_i/N_A)^2 and charge scale at temperature T."""
    vt = kB * T / q
    n_i = n_i300 * (T / T_room)**1.5 * np.exp(
        -gap_eV * q / (2 * kB) * (1 / T - 1 / T_room))
    return vt, (n_i / N_A)**2, np.sqrt(2 * eps_si * q * vt * N_A)


room = silicon(T_room)
vt = room[0]


def shape(psi, s):
    u = np.clip(psi / s[0], 1e-3, 300)
    return u, np.sqrt(np.expm1(-u) + u + s[1] * (np.expm1(u) - u))


def charge(psi, s=room):
    return s[2] * shape(psi, s)[1]


def cap_s(psi, s=room):
    u, f = shape(psi, s)
    return s[2] * (-np.expm1(-u) + s[1] * np.expm1(u)) / (2 * f * s[0])


def gate_voltage(psi, t, cubic=b):
    Q = charge(psi)
    return psi + Q / C_ox + t * (a * Q + cubic * Q**3)


def body_factor(psi, t):
    Q = charge(psi)
    return 1 + cap_s(psi) * (1 / C_ox + t * (a + 3 * b * Q**2))


# Ferroelectric law: the field extremum must be the coercive field.
Q_scan = np.linspace(0, Q_r, 20001)
assert abs(np.min(a * Q_scan + b * Q_scan**3) / E_c + 1) < 1e-6

# Semiconductor charge: integrate Poisson's equation from the bulk to the surface.
u_end = 1.0 / vt


def reach_surface(x, y):
    return y[0] - u_end


reach_surface.terminal = True
u_start = 1e-4 / vt
bulk = solve_ivp(
    lambda x, y: [y[1], -np.expm1(-y[0]) + room[1] * np.expm1(y[0])],
    (0, 100), [u_start, u_start], events=reach_surface,
    rtol=1e-10, atol=1e-12)
debye = np.sqrt(eps_si * vt / (q * N_A))
Q_poisson = eps_si * vt / debye * bulk.y_events[0][0][1]
assert abs(Q_poisson / charge(1.0) - 1) < 1e-5
for p in (0.1, psi0, 1.05):
    slope = (charge(p + 1e-5) - charge(p - 1e-5)) / 2e-5
    assert abs(slope / cap_s(p) - 1) < 1e-5

# Local window: relaxation and measured swing on both sides of each edge.
Q0, C_s0 = charge(psi0), cap_s(psi0)
C_mos0 = C_ox * C_s0 / (C_ox + C_s0)
stiff0 = -(a + 3 * b * Q0**2)
S_thermal = np.log(10) * vt


def velocity(psi, V, t):
    """Overdamped charge dynamics; time in units of resistance times C_ox."""
    return (V - gate_voltage(psi, t)) * C_ox / cap_s(psi)


def measured_swing(t):
    V0, dV = gate_voltage(psi0, t), 1e-4
    ends = [brentq(lambda p: gate_voltage(p, t) - V0 - d,
                   psi0 - 0.01, psi0 + 0.01, xtol=1e-14) for d in (-dV, dV)]
    log_current = [np.log10(np.exp(p / vt)) for p in ends]
    return 2 * dV / (log_current[1] - log_current[0])


for C_fe in (0.8 * C_mos0, 1.2 * C_mos0, 0.9 * C_ox, 1.1 * C_ox):
    t = 1 / (C_fe * stiff0)
    V0 = gate_voltage(psi0, t)
    run = solve_ivp(lambda x, y: [velocity(y[0], V0, t)], (0, 2),
                    [psi0 + 1e-5], method="LSODA", rtol=1e-10, atol=1e-13)
    stable = abs(run.y[0, -1] - psi0) < 1e-5
    assert stable == (C_fe > C_mos0)
    if stable:
        S = measured_swing(t)
        assert abs(S / (S_thermal * body_factor(psi0, t)) - 1) < 1e-3
        assert (S < S_thermal) == (C_fe < C_ox)

# Full sweep: thickness limit from capacitances against the raw load line.
psi_all = np.linspace(0.02, 1.3, 60001)


def thickness_limit(s):
    psi = psi_all[charge(psi_all, s) <= Q_max]
    Q = charge(psi, s)
    limit = (1 / C_ox + 1 / cap_s(psi, s)) / -(a + 3 * b * Q**2)
    i = np.argmin(limit)
    return limit[i], psi[i], Q[i]


psi_sweep = psi_all[charge(psi_all) <= Q_max]


def first_fold(cubic):
    lo, hi = 1 * nm, 60 * nm
    for _ in range(45):
        mid = (lo + hi) / 2
        if np.all(np.diff(gate_voltage(psi_sweep, mid, cubic)) > 0):
            lo = mid
        else:
            hi = mid
    return lo


t_low = 1 / (C_ox * stiff0)
t_high, psi_lim, Q_lim = thickness_limit(room)
assert abs(first_fold(b) / t_high - 1) < 1e-4

# Linear ferroelectric: smallest body factor 1 - C_s/C_s,max.
C_s_max = np.max(cap_s(psi_sweep))
t_linear = first_fold(0.0)
m_linear = (gate_voltage(psi0 + 1e-3, t_linear, 0.0)
            - gate_voltage(psi0 - 1e-3, t_linear, 0.0)) / 2e-3
assert abs((1 - m_linear) / (C_s0 / C_s_max) - 1) < 1e-2

# Slow dynamic sweeps just inside and outside the thickness limit.
V_lo, V_hi, rate = 0.3, 1.5, 3e-6


def crossing_voltage(t, V_start, V_stop, mark):
    sign = np.sign(V_stop - V_start)
    duration = abs(V_stop - V_start) / rate
    start = brentq(lambda p: gate_voltage(p, t) - V_start, 0.02, 1.5)

    def crossed(x, y):
        return y[0] - mark
    crossed.terminal = True
    run = solve_ivp(
        lambda x, y: [velocity(y[0], V_start + sign * rate * x, t)],
        (0, duration), [start], method="LSODA", events=crossed,
        rtol=1e-8, atol=1e-10, max_step=duration / 1000)
    return V_start + sign * rate * run.t_events[0][0]


def loop_width(t, mark):
    return (crossing_voltage(t, V_lo, V_hi, mark)
            - crossing_voltage(t, V_hi, V_lo, mark))


loop_in = loop_width(0.95 * t_high, psi_lim)
t_out = 1.2 * t_high
V_out = gate_voltage(psi_all, t_out)
falling = np.where(np.diff(V_out) < 0)[0]
i_up, i_down = falling[0], falling[-1] + 1
fold_width = V_out[i_up] - V_out[i_down]
loop_out = loop_width(t_out, (psi_all[i_up] + psi_all[i_down]) / 2)
assert abs(loop_in) < 1e-3
assert fold_width > 0.02 and abs(loop_out - fold_width) < 5e-3

# Chosen film, and a thick film that is stable only in a span of bias.
t_film, t_thick = 17 * nm, 100 * nm
assert t_low < t_film < t_high
S_film, S_thick = measured_swing(t_film), measured_swing(t_thick)
V_thick = gate_voltage(psi_all, t_thick)
bad = np.where(np.diff(V_thick) <= 0)[0]
i0 = np.searchsorted(psi_all, psi0)
i_a, i_b = bad[bad < i0][-1] + 1, bad[bad > i0][0]
for i in (i_a, i_b):
    p = psi_all[i]
    C_mos = 1 / (1 / C_ox + 1 / cap_s(p))
    C_fe = -1 / (t_thick * (a + 3 * b * charge(p)**2))
    assert abs(C_mos / C_fe - 1) < 2e-3


# Neglected: prefactor of the inversion charge.
def inversion(psi):
    return quad(lambda p: np.exp(p / vt) / charge(p), psi - 0.4, psi,
                epsabs=0, epsrel=1e-10, limit=200)[0]


log_slope = np.log(inversion(psi0 + 1e-3) / inversion(psi0 - 1e-3)) / 2e-3
S_prefactor = body_factor(psi0, t_film) * np.log(10) / log_slope

# Neglected: degeneracy and confinement (one subband, triangular well).
m_z, m_t, valleys = 0.916 * m0, 0.19 * m0, 2
dos = valleys * m_t / (np.pi * hbar**2)
phi_B = vt * np.log(N_A / n_i300)
Q_dep = np.sqrt(4 * eps_si * q * N_A * phi_B)
airy_zero = -ai_zeros(1)[0][0]


def subband(F):
    return airy_zero * (hbar**2 * (q * F)**2 / (2 * m_z))**(1 / 3)


def cap_2d(Q_inv):
    return q**2 * dos * -np.expm1(-Q_inv / (q * dos * kB * T_room))


F_lim = (Q_dep + (Q_lim - Q_dep) / 2) / eps_si
h = 0.01 * nm
x = h * np.arange(1, 1201)
hop = hbar**2 / (2 * m_z * h**2)
E_grid = eigh_tridiagonal((2 * hop + q * F_lim * x) / q,
                          np.full(x.size - 1, -hop / q),
                          select="i", select_range=(0, 0))[0][0]
assert abs(E_grid * q / subband(F_lim) - 1) < 1e-3


def sheet_charge(eta):
    return q * dos * kB * T_room * np.log1p(np.exp(eta))


c_num = (sheet_charge(1.001) - sheet_charge(0.999)) / (0.002 * vt)
assert abs(c_num / cap_2d(sheet_charge(1.0)) - 1) < 1e-5

Q_inv = np.linspace(0.05 * UF, Q_max - Q_dep, 5001)
shift = np.gradient(subband((Q_dep + Q_inv / 2) / eps_si) / q, Q_inv)
inv_cap_q = 1 / cap_2d(Q_inv) + shift
limit_q = (1 / C_ox + inv_cap_q) / -(a + 3 * b * (Q_dep + Q_inv)**2)
i_q = np.argmin(limit_q)
t_high_q = limit_q[i_q]
S_quantum = S_thermal * body_factor(psi0, t_high_q)

# Neglected: tunnelling from the channel to the oxide-ferroelectric interface.
barrier, m_tunnel = 3.1 * q, 0.5 * m0
E_sub, F_ox = subband(F_lim), Q_lim / eps_ox
action = quad(lambda z: np.sqrt(2 * m_tunnel * (
    barrier - E_sub - q * F_ox * z * nm)) / hbar * nm, 0, t_ox / nm)[0]
transmission = np.exp(-2 * action)
period = 2 * np.sqrt(2 * m_z * E_sub) / (q * F_lim)
escape_time = period / transmission

# Neglected: temperature of use (ferroelectric constants kept fixed).
t_high_hot = thickness_limit(silicon(T_hot))[0]


# Neglected: splitting into domains, P ~ cos(kx), uniform through the film.
def admittance(k):
    th = np.tanh(k * t_ox)
    below = eps_ox * k * (eps_si + eps_ox * th) / (eps_ox + eps_si * th)
    return eps_bg * k / np.tanh(k * t_film) + below


k_test, h = 3e8, 0.05 * nm
n_fe, n_ox, n_si = round(t_film / h), round(t_ox / h), 1200
eps = np.r_[np.full(n_fe, eps_bg), np.full(n_ox, eps_ox), np.full(n_si, eps_si)]
left, right = eps[:-1], eps[1:]
band = np.zeros((3, eps.size - 1))
band[1] = (left + right) / h + k_test**2 * h * (left + right) / 2
band[0, 1:] = -right[:-1] / h
band[2, :-1] = -left[1:] / h
source = np.zeros(eps.size - 1)
source[n_fe - 1] = 1.0
potential = solve_banded((1, 1), band, source)[n_fe - 1]
assert abs(potential * admittance(k_test) - 1) < 2e-3

a_P = 1 / (1 / a - eps_bg)
k = np.geomspace(1e7, 1e10, 20001)
needed = (-a_P - 1 / (t_film * admittance(k))) / k**2
i_k = np.argmax(needed)
assert needed[i_k] > 0 and 0 < i_k < k.size - 1
corr_length = np.sqrt(needed[i_k] / -a_P)


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Temperature", T_room, "K", ".0f")
show("Acceptor density", N_A * 1e-6, "cm^-3", ".1e")
show("Intrinsic density", n_i300 * 1e-6, "cm^-3", ".1e")
show("Oxide thickness", t_ox / nm, "nm", ".1f")
show("Relative permittivity, oxide", eps_ox / eps0, "", ".1f")
show("Relative permittivity, silicon", eps_si / eps0, "", ".1f")
show("Remanent charge Q_r", Q_r / UF, "uC/cm2", ".1f")
show("Coercive field E_c", E_c / MVCM, "MV/cm", ".2f")
show("Landau a", a, "m/F", ".4e")
show("Landau b", b, "m^5/(F C^2)", ".4e")
show("Thermal swing", S_thermal * 1e3, "mV/decade", ".2f")
show("Bias point psi", psi0, "V", ".2f")
show("Charge at bias point", Q0 / UF, "uC/cm2", ".4f")
show("C_s at bias point", C_s0 / UF, "uF/cm2", ".4f")
show("Local window, lower edge", C_mos0 / UF, "uF/cm2", ".4f")
show("Local window, upper edge C_ox", C_ox / UF, "uF/cm2", ".4f")
show("Local window, smallest t", t_low / nm, "nm", ".2f")
show("Local window, largest t", 1 / (C_mos0 * stiff0) / nm, "nm", ".1f")
show("Full sweep, largest t", t_high / nm, "nm", ".2f")
show("Limiting surface potential", psi_lim, "V")
show("Limiting charge", Q_lim / UF, "uC/cm2")
show("C_s at limiting charge", cap_s(psi_lim) / UF, "uF/cm2", ".2f")
show("Film chosen", t_film / nm, "nm", ".1f")
show("|C_FE| of film at bias point", 1 / (t_film * stiff0) / UF, "uF/cm2", ".4f")
show("Body factor of film", body_factor(psi0, t_film), "", ".4f")
show("Swing of film", S_film * 1e3, "mV/decade", ".2f")
show("Swing at full-sweep limit", S_thermal * body_factor(psi0, t_high) * 1e3,
     "mV/decade", ".2f")
show("Linear film: C_s,max", C_s_max / UF, "uF/cm2", ".2f")
show("Linear film: smallest body factor", m_linear, "", ".4f")
show("Thick film", t_thick / nm, "nm", ".0f")
show("Thick film, |C_FE|", 1 / (t_thick * stiff0) / UF, "uF/cm2", ".4f")
show("Thick film, local swing", S_thick * 1e3, "mV/decade", ".2f")
show("Thick film, stable from psi", psi_all[i_a], "V")
show("Thick film, stable to psi", psi_all[i_b], "V")
show("Thick film, V_G span", V_thick[i_b] - V_thick[i_a], "V")
show("Loop width at 0.95 of limit", loop_in * 1e3, "mV", ".2f")
show("Loop width at 1.20 of limit", loop_out * 1e3, "mV", ".1f")
show("Load-line fold at 1.20 of limit", fold_width * 1e3, "mV", ".1f")
show("Oxide field at limiting charge", F_ox / MVCM, "MV/cm", ".2f")
show("Oxide field at end of sweep", field_limit / MVCM, "MV/cm", ".1f")
show("Oxide field if Q = Q_r", Q_r / eps_ox / MVCM, "MV/cm", ".1f")
show("Film swing with charge prefactor", S_prefactor * 1e3, "mV/decade", ".2f")
show("One-subband C_s at its limit", 1 / inv_cap_q[i_q] / UF, "uF/cm2", ".2f")
show("One-subband largest t", t_high_q / nm, "nm", ".2f")
show("One-subband swing at that t", S_quantum * 1e3, "mV/decade", ".2f")
show("Tunnel barrier", barrier / q, "eV", ".1f")
show("Tunnel mass", m_tunnel / m0, "electron masses", ".2f")
show("Tunnel transmission", transmission, "", ".2e")
show("Electron escape time", escape_time * 1e9, "ns", ".2f")
show("Largest t at 358 K", t_high_hot / nm, "nm", ".2f")
show("Background permittivity of film", eps_bg / eps0, "", ".0f")
show("Correlation length needed", corr_length / nm, "nm", ".2f")
show("Half period of worst domain mode", np.pi / k[i_k] / nm, "nm", ".2f")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 300 K
Acceptor density: 1.0e+18 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Oxide thickness: 1.0 nm
Relative permittivity, oxide: 3.9 
Relative permittivity, silicon: 11.7 
Remanent charge Q_r: 17.0 uC/cm2
Coercive field E_c: 1.20 MV/cm
Landau a: -1.8339e+09 m/F
Landau b: 6.3458e+10 m^5/(F C^2)
Thermal swing: 59.53 mV/decade
Bias point psi: 0.70 V
Charge at bias point: 0.4731 uC/cm2
C_s at bias point: 0.3509 uF/cm2
Local window, lower edge: 0.3185 uF/cm2
Local window, upper edge C_ox: 3.4531 uF/cm2
Local window, smallest t: 15.83 nm
Local window, largest t: 171.6 nm
Full sweep, largest t: 18.08 nm
Limiting surface potential: 1.112 V
Limiting charge: 2.118 uC/cm2
C_s at limiting charge: 37.76 uF/cm2
Film chosen: 17.0 nm
|C_FE| of film at bias point: 3.2150 uF/cm2
Body factor of film: 0.9925 
Swing of film: 59.08 mV/decade
Swing at full-sweep limit: 58.67 mV/decade
Linear film: C_s,max: 64.75 uF/cm2
Linear film: smallest body factor: 0.9946 
Thick film: 100 nm
Thick film, |C_FE|: 0.5465 uF/cm2
Thick film, local swing: 27.36 mV/decade
Thick film, stable from psi: 0.223 V
Thick film, stable to psi: 0.957 V
Thick film, V_G span: 0.257 V
Loop width at 0.95 of limit: 0.11 mV
Loop width at 1.20 of limit: 172.0 mV
Load-line fold at 1.20 of limit: 170.7 mV
Oxide field at limiting charge: 6.13 MV/cm
Oxide field at end of sweep: 10.0 MV/cm
Oxide field if Q = Q_r: 49.2 MV/cm
Film swing with charge prefactor: 60.28 mV/decade
One-subband C_s at its limit: 10.27 uF/cm2
One-subband largest t: 21.97 nm
One-subband swing at that t: 57.18 mV/decade
Tunnel barrier: 3.1 eV
Tunnel mass: 0.50 electron masses
Tunnel transmission: 8.77e-06 
Electron escape time: 2.59 ns
Largest t at 358 K: 18.36 nm
Background permittivity of film: 20 
Correlation length needed: 2.18 nm
Half period of worst domain mode: 12.26 nm
ALL CHECKS PASSED
```
